# The Independent-Boson Model Solved by the Lang--Firsov Transformation: test program

```python
"""Independent-boson model: H = eps n + omega b'b + M n (b + b'), n = c'c.
Result under test: adding an electron to the empty level with the boson in
its vacuum gives lines at eps - g*omega + k*omega, k = 0, 1, 2, ..., with
weights exp(-g) g**k / k!, where g = (M/omega)**2, and with mean energy eps.
Symbols: eps level energy, omega boson frequency, M coupling (all hartree),
lam = M/omega, b boson annihilator, c electron annihilator, hbar = 1.
The original H is treated numerically in a truncated boson number basis.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import expm
from scipy.special import gammaln

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
SIZE = 80                      # number of boson basis states
eps, omega = 0.050, 0.010
M_example = 0.012
numbers = np.arange(SIZE)
b = np.diag(np.sqrt(numbers[1:]), 1)
x = b + b.T
boson_number = np.diag(numbers.astype(float))
identity = np.eye(SIZE)
c_level = np.array([[0.0, 1.0], [0.0, 0.0]])   # basis: empty, filled
c = np.kron(c_level, identity)
n_full = c.T @ c


def poisson(g, k):
    return np.exp(-g + k * np.log(g) - gammaln(k + 1))


def filled_hamiltonian(M):
    return eps * identity + omega * boson_number + M * x


def full_hamiltonian(M):
    return (eps * n_full + omega * np.kron(np.eye(2), boson_number)
            + M * n_full @ np.kron(np.eye(2), x))


def low_block(matrix, keep=12):
    """Elements between low boson states, free of truncation error."""
    return matrix.reshape(2, SIZE, 2, SIZE)[:, :keep, :, :keep]


def mean_and_variance(energies, weights):
    mean = np.sum(weights * energies)
    return mean, np.sum(weights * (energies - mean) ** 2)


k = np.arange(15)
for M in (0.004, M_example, 0.020):
    lam = M / omega
    g = lam ** 2
    H = full_hamiltonian(M)

    # Addition spectrum: eigenstates of the filled level, boson vacuum before
    E, V = np.linalg.eigh(filled_hamiltonian(M))
    w = V[0] ** 2
    assert np.allclose(E[:15], eps - g * omega + k * omega, rtol=0, atol=1e-10)
    assert np.allclose(w[:15], poisson(g, k), rtol=0, atol=1e-10)
    mean, var = mean_and_variance(E, w)
    assert abs(mean - eps) < 1e-11
    assert abs(var - M ** 2) < 1e-11

    # Lang-Firsov transformation of H, b and c by matrix exponentials
    B = b.T - b
    S = lam * n_full @ np.kron(np.eye(2), B)
    T, T_inv = expm(S), expm(-S)
    H_expected = ((eps - g * omega) * n_full
                  + omega * np.kron(np.eye(2), boson_number))
    assert np.allclose(low_block(T @ H @ T_inv), low_block(H_expected),
                       rtol=0, atol=1e-9)
    b_full = np.kron(np.eye(2), b)
    assert np.allclose(low_block(T @ b_full @ T_inv),
                       low_block(b_full - lam * n_full), rtol=0, atol=1e-8)
    X = expm(-lam * B)
    assert np.allclose(T @ c @ T_inv, np.kron(c_level, X), rtol=0, atol=1e-10)

    # Green's function from its anticommutator definition
    for t in (37.0, np.pi / omega, 500.0):
        U = expm(-1j * H * t)
        c_t = U.conj().T @ c @ U
        G_num = -1j * (c_t @ c.T + c.T @ c_t)[0, 0]
        G_formula = -1j * np.exp(-1j * (eps - g * omega) * t
                                 - g * (1 - np.exp(-1j * omega * t)))
        assert abs(G_num - G_formula) < 1e-9
        if M == M_example and t == np.pi / omega:
            G_half = abs(G_num)

    # First moment from the commutator, empty level and boson vacuum
    comm = c @ H - H @ c
    moment = (comm @ c.T + c.T @ comm)[0, 0]
    assert abs(moment - eps) < 1e-12

    # Removal from the relaxed filled level: final states are free bosons
    ground = V[:, 0]
    removal_E = E[0] - omega * numbers
    removal_w = ground ** 2
    removal_mean, _ = mean_and_variance(removal_E, removal_w)
    x_mean = ground @ x @ ground
    assert np.allclose(removal_w[:15], poisson(g, k), rtol=0, atol=1e-10)
    assert np.allclose(removal_E[:15], eps - g * omega - k * omega,
                       rtol=0, atol=1e-10)
    assert abs(x_mean + 2 * lam) < 1e-9
    assert abs(removal_mean - (eps + M * x_mean)) < 1e-10
    assert abs(removal_mean - (eps - 2 * g * omega)) < 1e-10

    # Addition with thermal bosons, temperature energy equal to omega
    kT = omega
    p = np.exp(-omega * numbers / kT)
    p /= p.sum()
    thermal_E = E[None, :] - omega * numbers[:, None]
    thermal_w = p[:, None] * V ** 2
    th_mean, th_var = mean_and_variance(thermal_E, thermal_w)
    assert abs(th_mean - eps) < 1e-10
    assert abs(th_var - M ** 2 / np.tanh(omega / (2 * kT))) < 1e-10
    offset = thermal_E - (eps - g * omega)
    th_below = thermal_w[offset < -omega / 2].sum()
    th_zero = thermal_w[np.abs(offset) < omega / 2].sum()
    assert th_below > 1e-3
    assert abs(th_zero - poisson(g, 0)) > 1e-3

    if M == M_example:
        result = dict(g=g, lam=lam, E=E, w=w, mean=mean, var=var,
                      removal_mean=removal_mean, x_mean=x_mean,
                      th_mean=th_mean, th_var=th_var,
                      th_below=th_below, th_zero=th_zero)

r = result
shift = eps - r["E"][0]
width = np.sqrt(r["var"])
print(f"level energy eps              = {eps:.4f} hartree")
print(f"boson frequency omega         = {omega:.4f} hartree")
print(f"coupling M                    = {M_example:.4f} hartree")
print(f"ratio lam = M/omega           = {r['lam']:.4f}")
print(f"g = (M/omega)^2               = {r['g']:.4f}")
print(f"relaxation shift              = {shift:.4f} hartree")
print(f"relaxation shift              = {shift * HARTREE_EV:.4f} eV")
print("addition lines from diagonalization: k, energy (hartree), weight")
for j in range(8):
    print(f"  {j}  {r['E'][j]:.4f}  {r['w'][j]:.5f}")
print(f"summed weight, k = 0 to 7     = {r['w'][:8].sum():.5f}")
print(f"mean of all addition lines    = {r['mean']:.6f} hartree")
print(f"rms width of addition lines   = {width:.6f} hartree")
print(f"rms width of addition lines   = {width * HARTREE_EV:.4f} eV")
print(f"half boson period pi/omega    = {np.pi / omega:.2f} atomic time units")
print(f"|G| at half boson period      = {G_half:.5f}")
print(f"<b+b'> in relaxed filled level = {r['x_mean']:.4f}")
print(f"mean of removal lines         = {r['removal_mean']:.6f} hartree")
print(f"thermal case, kT              = {kT:.4f} hartree")
print(f"thermal mean of addition      = {r['th_mean']:.6f} hartree")
print(f"thermal rms width             = {np.sqrt(r['th_var']):.6f} hartree")
print(f"thermal weight, zero-boson line = {r['th_zero']:.5f}")
print(f"thermal weight below that line  = {r['th_below']:.5f}")
print("success")
```

Running it gives:

```
level energy eps              = 0.0500 hartree
boson frequency omega         = 0.0100 hartree
coupling M                    = 0.0120 hartree
ratio lam = M/omega           = 1.2000
g = (M/omega)^2               = 1.4400
relaxation shift              = 0.0144 hartree
relaxation shift              = 0.3918 eV
addition lines from diagonalization: k, energy (hartree), weight
  0  0.0356  0.23693
  1  0.0456  0.34118
  2  0.0556  0.24565
  3  0.0656  0.11791
  4  0.0756  0.04245
  5  0.0856  0.01222
  6  0.0956  0.00293
  7  0.1056  0.00060
summed weight, k = 0 to 7     = 0.99987
mean of all addition lines    = 0.050000 hartree
rms width of addition lines   = 0.012000 hartree
rms width of addition lines   = 0.3265 eV
half boson period pi/omega    = 314.16 atomic time units
|G| at half boson period      = 0.05613
<b+b'> in relaxed filled level = -2.4000
mean of removal lines         = 0.021200 hartree
thermal case, kT              = 0.0100 hartree
thermal mean of addition      = 0.050000 hartree
thermal rms width             = 0.017652 hartree
thermal weight, zero-boson line = 0.17903
thermal weight below that line  = 0.12246
success
```
